# Taper and pinch-off of a passivated trench: the response to one change at a time

## The result and the question

A long silicon trench is etched through a mask opening $w$ in an SF$_6$/O$_2$ plasma. A SiO$_x$F$_y$ film thickens each wall at the constant rate $d$, while the exposed floor descends at the constant rate $V$. The silicon wall then leans inward by an angle $b$ from the vertical, and the trench closes to a point at time $t_p$ and depth $z_p$:

$$\tan b=\frac{d}{V},\qquad t_p=\frac{w}{2d},\qquad z_p=\frac{wV}{2d}.\tag{1}$$

The reference trench has the opening $w_0=$ 400 nm and the assumed rates $V_0=$ 20 nm/s and $d_0=$ 1 nm/s. Its angle is $b_0=$ 2.86°, its closing time is $t_0=$ 200 s, and its closing depth is $z_0=$ 4000 nm. These and all later numbers belong to this model trench.

**Question.** Starting each time from the reference, what happens to $b$, $t_p$ and $z_p$, in sign and in size, if

1. the opening is halved;
2. the fluxes of fluorine, oxygen and ions are all doubled;
3. the oxygen flux alone is raised;
4. the ion flux alone is doubled;
5. the oxygen flux is raised partway through the etch;
6. the film grows more slowly at depth than at the mouth;
7. the floor slows as the trench becomes deep and narrow?

## Comments on the result

**On the premises.** Depth $z$ is measured downward from the original silicon surface, and $X$ horizontally from the left mask edge toward the centre. The right half is the mirror image of the left. The mask has vertical edges, does not erode and carries no film at $t=0$. Ions travel vertically. Silicon that they reach is etched downward at the net rate $V$, and silicon under the film or in its shadow is not etched. The film grows on the mask edge from $t=0$, and on each piece of silicon wall from the moment that piece is formed. The rate $d$ is the net horizontal advance of one film face. An upright $\mathrm d$ marks a differential.

**On why the wall leans.** At time $t$ the film on the mask edge reaches $X=t\,d$. The ions therefore see a strip of floor of width

$$g=w-2t\,d,\tag{2}$$

lying at depth $Vt$. A column of silicon at position $X$ is etched until the shadow reaches it, at time $X/d$, and by then it has been lowered by $VX/d$. The tops of the stopped columns form the wall $X_s=z\,d/V$, whose slope is $\tan b=d/V$. The wall thus records the successive positions of the edge of the floor.

**On which surface leans.** The piece of wall at depth $z$ is formed at time $z/V$. At a later time $t$ its film has the horizontal thickness $(t-z/V)\,d$, so the free face of the film lies at

$$X_f=\frac{z\,d}{V}+\left(t-\frac{z}{V}\right)d=t\,d.\tag{3}$$

The depth has cancelled. The film is a wedge with a leaning back and a vertical face, and the open slot has the width $g$ at every height. Hence no lower part of the film projects beyond the shadow edge. Hence also $d$ is the growth rate normal to the free face. The two rates are perpendicular legs of a right triangle, which is why their ratio is a tangent.

**On the factor 2.** Each film has to cross half of the opening. Setting $g=0$ in (2) gives $t_p=w/(2d)$, and $z_p=Vt_p$ completes (1). The floor rate does not enter the closing time. Every prediction can therefore be made in two steps: find how long the mouth stays open, then find how far the floor travels in that time.

**On rates that vary in time.** Let $d$ and $V$ be positive functions of time, with $d$ still the same at all heights. Each new piece of wall starts at the shadow edge and its film advances with that edge, so the film face remains vertical. With a dot for the time derivative, $\dot g=-2d$ and $\dot z=V$. Dividing one by the other gives

$$\tan b=\frac{d(t)}{V(t)},\qquad z_p=\int_0^w\frac{\mathrm dg}{2\tan b}.\tag{4}$$

Here $b$ is the local angle of the wall formed at time $t$, when the gap is $g$. Each portion of the opening yields depth in proportion to the value of $V/d$ at which it is used up.

**On small changes.** For constant rates, logarithmic differentiation of (1) gives, to first order,

$$\delta b=\tfrac12\sin 2b\,(\delta\ln d-\delta\ln V),\qquad \delta\ln z_p=\delta\ln w+\delta\ln V-\delta\ln d,\tag{5}$$

with $\delta b$ in radians. At fixed opening, angle and depth respond with opposite signs.

**On the link between fluxes and rates.** A change of flux enters (1) through $d$ and $V$, for which the following model is assumed. A fraction $\theta$ of the floor sites holds oxygen. Free sites take up oxygen at a rate $\nu_O$ per site, proportional to the oxygen flux. Ions of fixed energy clear occupied sites at a rate $\nu_i$ per site, proportional to the ion flux. The balance $\nu_O(1-\theta)=\nu_i\theta$ is taken to be reached instantly, so that

$$1-\theta=\frac{1}{1+\nu_O/\nu_i}.$$

The floor rate is proportional to the fluorine flux and to the free fraction $1-\theta$. The wall rate is proportional to the oxygen flux and independent of the other two fluxes.

Multiply the oxygen, ion and fluorine fluxes by $\lambda$, $\mu$ and $\phi$. The ratio $\nu_O/\nu_i$ becomes $(\lambda/\mu)\,\theta_0/(1-\theta_0)$, where the reference coverage is assumed to be $\theta_0=$ 0.4. Then

$$d=\lambda d_0,\qquad V=\frac{\phi V_0}{1-\theta_0+\theta_0\lambda/\mu}.\tag{6}$$

For small changes about the reference, $\delta\ln V=\delta\ln\phi+\theta_0(\delta\ln\mu-\delta\ln\lambda)$.

## Change 1: half the opening

**By reasoning.** The motion of one edge of the floor does not involve the distance to the other edge, so the angle stays the same. Each film has half as far to go. The closing time is halved, and with it the closing depth.

**By calculation.** For $w=$ 200 nm, (1) gives $b=b_0$, $t_p=$ 100 s and $z_p=$ 2000 nm. The ratio $z_p/w=V_0/(2d_0)=$ 10 is the same for both openings.

**On stopping at a fixed time.** Etch both trenches for a time $T=$ 150 s. Each reaches the smaller of the depths $V_0T$ and $wV_0/(2d_0)$. These are equal at the opening $w_c=2d_0T=$ 300 nm. The reference trench is wider than this and reaches 3000 nm, with 100 nm of floor still exposed. The narrow trench has closed, and is shallower by the fraction $1-w/w_c$, or 33.3%. Depth is thus proportional to opening below $w_c$ and independent of it above, although every open floor moves at the same rate.

## Change 2: all three fluxes doubled

**By reasoning.** Oxygen covers the floor twice as fast and ions clear it twice as fast, so the coverage is unchanged. Twice the fluorine then doubles $V$, and twice the oxygen doubles $d$. The trench passes through the same shapes in half the time.

**By calculation.** With $\lambda=\mu=\phi=2$, (6) gives $V=$ 40 nm/s and $d=$ 2 nm/s. The angle remains 2.86° and the closing depth 4000 nm, while $t_p$ falls to 100 s.

**On what a profile determines.** Since two different pairs of rates give the same closed profile, that profile cannot fix either rate separately. It fixes their ratio. One time supplies the rest: $d=w/(2t_p)$ and $V=z_p/t_p$.

## Change 3: more oxygen

**By reasoning.** Let the oxygen flux rise by the factor $\lambda=$ 1.25. The mouth closes sooner because the film grows faster, and the floor travels more slowly because more of it is covered. Both effects increase the angle and reduce the depth. In (5) the first contributes $\delta\ln\lambda$ and the second $\theta_0\,\delta\ln\lambda$. The angle should therefore rise by about $\tfrac12\sin 2b_0\,(1+\theta_0)(\lambda-1)$, or 1.00°. Extending the same exponent to a power law gives the depth estimate $z_0\lambda^{-(1+\theta_0)}=$ 2927 nm.

**By calculation.** With $\mu=\phi=1$, (1) and (6) give

$$\frac{\tan b}{\tan b_0}=\frac{z_0}{z_p}=\lambda\,(1-\theta_0+\theta_0\lambda).\tag{7}$$

The floor rate drops to 18.2 nm/s and the closing time to 160 s. The angle rises by 1.07° to 3.93°. The closing depth is 2909 nm, a loss of 27.3%. The faster film by itself would have given $z_0/\lambda=$ 3200 nm, and the remaining loss is due to the slower floor.

**On stopping at a fixed depth.** At a target depth $D$ smaller than both closing depths, the floor width is $g=w_0-2D\tan b$. Its reference value is $g_0=2(z_0-D)\tan b_0$, so

$$\frac{g-g_0}{g_0}=-\frac{D}{z_0-D}\left(\frac{\tan b}{\tan b_0}-1\right).$$

The prefactor exceeds 1 once the target lies beyond half the reference closing depth. For $D=$ 2500 nm, the rise of 37.5% in $\tan b$ narrows the floor from 150 nm to 56.25 nm, a loss of 62.5%.

## Change 4: twice the ion flux

**By reasoning.** The wall rate is unchanged, and so is the closing time. The floor is cleaner and moves faster, so the wall stands closer to the vertical and the trench closes deeper. The gain is limited, because ions can free no more than the covered fraction of the floor. The small-change exponent is $\theta_0$, which gives the estimate $z_0\,2^{\theta_0}=$ 5278 nm.

**By calculation.** With $\lambda=\phi=1$,

$$\frac{z_p}{z_0}=\frac{\tan b_0}{\tan b}=\frac{1}{1-\theta_0+\theta_0/\mu}.\tag{8}$$

For $\mu=2$ the angle falls to 2.29° and the closing depth rises by 25% to 5000 nm. As $\mu\to\infty$ the depth approaches $z_0/(1-\theta_0)=$ 6667 nm.

**On the sign of the error in the estimates.** The power laws of changes 3 and 4 replace the denominator $1-\theta_0+\theta_0\rho$ in (6), where $\rho=\lambda/\mu$, by $\rho^{\theta_0}$. The former is the weighted arithmetic mean of 1 and $\rho$, and the latter is their weighted geometric mean. The arithmetic mean is the larger for $\rho\ne1$, so both estimates overstate the depth.

**On undoing oxygen with ions.** The reference angle is restored when $\lambda(1-\theta_0+\theta_0\lambda/\mu)=1$, that is, for

$$\mu=\frac{\theta_0\lambda^2}{1-\lambda(1-\theta_0)}.$$

Undoing change 3 takes $\mu=$ 2.50. A positive solution exists for $\lambda<1/(1-\theta_0)=$ 1.67. Beyond that value, even a floor free of oxygen is too slow to keep up with the faster film at the reference fluorine flux.

## Change 5: more oxygen from partway through

**By reasoning.** Apply the oxygen increase of change 3 at the time $t_s=$ 100 s. The silicon wall already formed is covered and keeps its angle. The wall formed afterwards takes the larger angle, so the profile has a kink. A fraction $f=t_s/t_0=$ 0.500 of the opening has been used up before the switch. By (4), the loss of depth should be $1-f$ times the loss in change 3.

**By calculation.** The kink lies at depth $V_0t_s=$ 2000 nm, where the gap is $(1-f)w_0$. Write $z_3$ for the closing depth of change 3. Splitting the integral in (4) at the kink, and adding the durations of the two stages, gives

$$z_p=fz_0+(1-f)z_3,\qquad t_p=t_0\left(f+\frac{1-f}{\lambda}\right).\tag{9}$$

The trench closes after 180 s at 3455 nm, which is 13.6% shallower than the reference. The angle is 2.86° above the kink and 3.93° below it.

**On the order of the stages.** Suppose that the oxygen-rich stage comes first and uses up the same fraction $1-f$ of the opening. The two terms in each sum of (9) then change places, so the closing depth and time are the same. The profile differs, since the more strongly leaning segment is now on top.

## Change 6: slower film growth at depth

**By reasoning.** Keep the rate $d_0$ on the mask edge, and let the horizontal growth rate fall with depth. Averaging this rate over the wall and inserting the average in (1) would predict a deeper trench. The edge of the floor, however, is set by the part of the film that projects farthest, and that part is at the mouth. Its motion is unchanged. The response of $b$, $t_p$ and $z_p$ should be zero, and the missing film should appear as a cavity.

**By calculation.** Assume $d(z)=d_0(1-\varepsilon z/z_0)$ for $0\le z\le z_0$, with $\varepsilon=$ 0.6. Take the silicon wall to be the reference wall and check that this is consistent. In place of (3), the film face is

$$X_f=\frac{z\,d_0}{V_0}+\left(t-\frac{z}{V_0}\right)d(z)=t\,d_0-\left(t-\frac{z}{V_0}\right)\bigl[d_0-d(z)\bigr].$$

On the wall that exists at time $t$, both factors of the subtracted term are non-negative. The film therefore stays at or behind the shadow edge $t\,d_0$. The ions see the same strip of floor as in the reference, and all three values in (1) are unchanged.

**On what closes.** At $t=t_0$ the mouth is sealed. With $u=z/z_0$, the gap left between the films below it is

$$w_0-2X_f=\varepsilon w_0\,u(1-u).\tag{10}$$

This cavity is widest at half depth, where it measures $\varepsilon w_0/4=$ 60 nm. Its cross-section is $\varepsilon w_0z_0/6$, and that of the etched triangle is $w_0z_0/2$. The empty fraction is thus $\varepsilon/3$, or 20%. For $\varepsilon=0$ the slot closes at all heights at once and the film fills the triangle. For a film that grows fastest at the mouth, the $d$ in (1) is the rate at the mouth.

## Change 7: a floor that slows with aspect ratio

**By reasoning.** Keep $d=d_0$ at all heights, and assume

$$V=\frac{V_0}{1+kz/g},$$

where $z$ is now the depth of the floor and $z/g$ is the aspect ratio of the open slot, without the mask height. The assumed coefficient is $k=$ 0.05. The closing time is unchanged because $d$ is unchanged. The floor is slower at every $t>0$, so the trench closes at a smaller depth. The wall starts at the angle $b_0$ and leans further as $z/g$ grows.

For the size, evaluate the slowing halfway through the reference etch. There $z=z_0/2$ and $g=w_0/2$, so the rate is divided by $1+\kappa$, with $\kappa=kz_0/w_0=$ 0.500. Using that rate for the whole etch gives the estimate $z_0/(1+\kappa)=$ 2667 nm.

**By calculation.** The equations of motion are $\dot g=-2d_0$ and $\dot z=V_0g/(g+kz)$. Introduce a dimensionless variable $s$ by $\dot s=2d_0/(g+kz)$, with $s=0$ at the start. It increases with time up to closure, since $g+kz$ is positive. With a prime for the derivative with respect to $s$, the equations become linear:

$$g'=-(g+kz),\qquad z'=\frac{z_0}{w_0}\,g.$$

Eliminating $g$ gives $z''+z'+\kappa z=0$, with $z=0$ and $z'=z_0$ at $s=0$. For $\kappa>1/4$, which holds here, put $\omega=\sqrt{\kappa-1/4}$. The solution is

$$z=\frac{z_0}{\omega}\,e^{-s/2}\sin\omega s,\qquad g=w_0\,e^{-s/2}\left(\cos\omega s-\frac{\sin\omega s}{2\omega}\right).$$

The gap first vanishes at $\omega s=\arctan2\omega$, where $\sin\omega s=\omega/\sqrt\kappa$. The closing depth is therefore

$$z_p=\frac{z_0}{\sqrt\kappa}\,\exp\left(-\frac{\arctan 2\omega}{2\omega}\right).\tag{11}$$

This gives 2579 nm, a loss of 35.5%. The halfway estimate is too high by 3.4%.

**On the shape of the tip.** By (4) the local angle obeys $\tan b=(d_0/V_0)(1+kz/g)$. At closure $g$ tends to zero while $z$ stays finite, so the wall turns horizontal. The two walls join in a rounded bottom instead of the point of the reference trench.

## The responses side by side

In the table, $b_m$ is the angle of the silicon wall at the mouth, and $Q=2z_p\tan b_m/w$ compares the closing depth with the depth at which the tangents at the mouth would meet.

| Case | $b_m$ (degrees) | $t_p$ (s) | $z_p$ (nm) | $Q$ |
|---|---|---|---|---|
| Reference | 2.86 | 200 | 4000 | 1 |
| 1. Half the opening | 2.86 | 100 | 2000 | 1 |
| 2. All fluxes doubled | 2.86 | 100 | 4000 | 1 |
| 3. More oxygen | 3.93 | 160 | 2909 | 1 |
| 4. Ion flux doubled | 2.29 | 200 | 5000 | 1 |
| 5. More oxygen partway | 2.86 | 180 | 3455 | 0.864 |
| 6. Slower film at depth | 2.86 | 200 | 4000 | 1 |
| 7. Slowing floor | 2.86 | 200 | 2579 | 0.645 |

**On the closing time.** Changes 4, 6 and 7 leave both the opening and the growth rate at the mouth as they were. They share one closing time, although the first deepens the trench, the second leaves its depth unchanged and the third makes it shallower.

**On the last column.** By (4), $Q$ is the average of $\tan b_m/\tan b$ over the opening as it is used up. A constant ratio $d/V$ gives $Q=1$, whatever its value. A value below 1, as in changes 5 and 7, shows that $d/V$ exceeded its initial value during part of the etch.